# Apex field of a conducting half-spheroid on a planar electrode: a numerical check

```python
"""
Apex field enhancement of a conducting half-spheroid on a plane electrode.

Result under test: apex field = beta * E0, where E0 is the flat-film field,
  h > a: beta = e^3 / ((1-e^2)(artanh e - e)),        e^2 = 1 - a^2/h^2
  h < a: beta = k^3 / ((1+k^2)(k - arctan k)),        k^2 = a^2/h^2 - 1
  h = a: beta = 3 for every radius.
h: height, a: base radius, d: film thickness (all nm). Fields named "unit"
are in units of E0. The bump and its mirror image form a full spheroid.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import zeta
from numpy.polynomial.legendre import leggauss, legval


def beta_formula(h, a):
    if h > a:
        e = np.sqrt(1 - (a / h)**2)
        return e**3 / ((1 - e**2) * (np.arctanh(e) - e))
    k = np.sqrt((a / h)**2 - 1)
    return k**3 / ((1 + k**2) * (k - np.arctan(k)))


def beta_from_coulomb(h, a, fx=0.0, fz=0.0):
    """Surface charge proportional to n_z must cancel E0 inside the metal.

    Coulomb's law is integrated over the full spheroid for the interior
    point (fx*a, 0, fz*h). Returns beta and the transverse/axial field ratio.
    """
    x, w = leggauss(300)
    t = 0.5 * np.pi * (x + 1)
    wt = 0.5 * np.pi * w
    n_phi = 240
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    nz_area = (a**2 * np.sin(t) * np.cos(t) * wt)[:, None] * 2*np.pi/n_phi
    dx = fx * a - a * np.sin(t)[:, None] * np.cos(phi)
    dy = -a * np.sin(t)[:, None] * np.sin(phi)
    dz = fz * h - h * np.cos(t)[:, None]
    r3 = (dx**2 + dy**2 + dz**2)**1.5
    axial = np.sum(nz_area * dz / r3)
    transverse = np.sum(nz_area * dx / r3)
    return -4 * np.pi / axial, transverse / axial


def line_potential(rho, z, h, a):
    """Unit potential by direct quadrature of the focal line source."""
    c = np.sqrt(h**2 - a**2)
    e = c / h
    strength = 0.5 / (np.arctanh(e) - e)
    x, w = leggauss(120)
    src = c * x
    return -z + strength * np.sum(c * w * src / np.hypot(rho, z - src))


def axis_potential(z, h, a):
    c = np.sqrt(h**2 - a**2)
    e = c / h
    return -z + (z * np.arctanh(c / z) - c) / (np.arctanh(e) - e)


def axis_field(z, h, a):
    c = np.sqrt(h**2 - a**2)
    e = c / h
    return 1 - (np.arctanh(c/z) - c*z/(z**2 - c**2)) / (np.arctanh(e) - e)


def beta_with_gap(h, a, d, images=300, terms=8):
    """Boundary solution between two plates, with repeated images."""
    c = np.sqrt(h**2 - a**2)
    x, w = leggauss(80)
    src = c * x
    t = np.linspace(0.0, np.pi / 2 - 0.02, 40)
    rho, z = a * np.sin(t), h * np.cos(t)
    kernel = np.zeros((t.size, x.size))
    apex_kernel = np.zeros(x.size)
    for n in range(-images, images + 1):
        kernel += 1 / np.hypot(rho[:, None], z[:, None] - src - 2*n*d)
        gap = h - src - 2 * n * d
        apex_kernel += gap / np.abs(gap)**3
    density = np.array([legval(x, [0]*(2*j + 1) + [1]) * w * c
                        for j in range(terms)])
    columns = kernel @ density.T
    coef = np.linalg.lstsq(columns, z, rcond=None)[0]
    assert np.max(np.abs(columns @ coef - z)) < 1e-7 * h
    return 1 + apex_kernel @ density.T @ coef


def gap_shift_dipole(h, a, d):
    e = np.sqrt(1 - (a / h)**2)
    polarizability = h**3 * e**3 / (3 * (np.arctanh(e) - e))
    return zeta(3) * polarizability / (2 * d**3)


def wkb_exponent(s_nm, barrier_ev, mass_ratio):
    """Twice the decay integral through the positive part of a barrier."""
    energy = np.clip(barrier_ev, 0, None) * const.e
    decay = np.sqrt(2 * mass_ratio * const.m_e * energy) / const.hbar
    return 2 * np.trapezoid(decay, s_nm * 1e-9) if hasattr(np, "trapezoid") \
        else 2 * np.trapz(decay, s_nm * 1e-9)


# ---- example inputs; material values are rough typical ones for Al2O3 ----
film, bias = 100.0, 10.0           # nm, V
height, base = 20.0, 10.0          # nm
permittivity, optical = 9.0, 3.0   # relative, static and high-frequency
strength_mvcm = 8.0                # MV/cm
barrier, mass = 3.0, 0.3           # eV, free-electron masses
screening = 0.05                   # nm

# ---- hemisphere limit by symbolic series ----
e_sym = sp.symbols("e")
tail = sp.series(sp.atanh(e_sym), e_sym, 0, 10).removeO() - e_sym
ratio = sp.cancel(e_sym**3 / ((1 - e_sym**2) * tail))
limit_value = ratio.subs(e_sym, 0)
quadratic = sp.diff(ratio, e_sym, 2).subs(e_sym, 0) / 2
assert limit_value == 3 and quadratic == sp.Rational(6, 5)

# ---- Coulomb integration against the formulas ----
hemisphere = {}
for radius in (2.0, 10.0, 20.0):
    hemisphere[radius] = beta_from_coulomb(radius, radius)[0]
    assert abs(hemisphere[radius] - float(limit_value)) < 1e-8
shapes = {}
for aspect in (0.5, 2.0, 3.0, 5.0):
    value = beta_formula(aspect * base, base)
    shapes[aspect] = (value, beta_from_coulomb(aspect * base, base)[0])
    assert abs(shapes[aspect][1] / value - 1) < 1e-7
for aspect in (0.5, 2.0):
    inside, sideways = beta_from_coulomb(aspect * base, base, 0.3, 0.3)
    assert abs(inside / beta_formula(aspect * base, base) - 1) < 1e-6
    assert abs(sideways) < 1e-6

# ---- line-source potential: zero on the metal, field = beta * n_z ----
beta = beta_formula(height, base)
step = 1e-3
for angle in (0.0, 0.4, 0.9, 1.3):
    rho_s, z_s = base * np.sin(angle), height * np.cos(angle)
    assert abs(line_potential(rho_s, z_s, height, base)) < 1e-9 * height
    normal = np.array([rho_s / base**2, z_s / height**2])
    normal /= np.linalg.norm(normal)
    outer = line_potential(rho_s + step*normal[0], z_s + step*normal[1],
                           height, base)
    inner = line_potential(rho_s - step*normal[0], z_s - step*normal[1],
                           height, base)
    normal_field = -(outer - inner) / (2 * step)
    assert abs(normal_field - beta * normal[1]) < 1e-5 * beta
for z_test in (22.0, 35.0):
    direct = line_potential(0.0, z_test, height, base)
    assert abs(direct - axis_potential(z_test, height, base)) < 1e-9 * height
    slope = -(line_potential(0.0, z_test + step, height, base)
              - line_potential(0.0, z_test - step, height, base)) / (2*step)
    assert abs(slope - axis_field(z_test, height, base)) < 1e-5

# ---- counter-electrode ----
far_solved = beta_with_gap(height, base, 20 * height) / beta - 1
far_dipole = gap_shift_dipole(height, base, 20 * height)
assert abs(far_solved / far_dipole - 1) < 0.05   # next order is (h/d)^2
gap_solved = beta_with_gap(height, base, film) / beta - 1
gap_dipole = gap_shift_dipole(height, base, film)
gap_hemisphere = zeta(3) / 2 * (height / film)**3

# ---- example fields; 1 V/nm = 10 MV/cm ----
flat_vnm = bias / film
flat = 10 * flat_vnm
apex = beta * flat
apex_radius = base**2 / height
half_distance = brentq(
    lambda s: axis_field(height + s, height, base) - beta / 2, 1e-6, 50)
bias_at_strength = strength_mvcm / beta * film / 10

# ---- field penetration, to first order: surface moved inward everywhere ----
inset = permittivity * screening
beta_soft = axis_field(height + inset, height, base - inset)

# ---- tunnelling along the axis through the curved barrier ----
# The current uses the zero-temperature prefactor of a triangular barrier.
# It is crude and omits thermally assisted tunnelling, which dominates at
# room temperature for these inputs.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
s = np.linspace(1e-3, 60, 60001)
triangle = wkb_exponent(s, barrier - 0.1 * apex * s, mass)
apex_si = apex * 1e8
triangle_exact = (4 * np.sqrt(2 * mass * const.m_e) * (barrier*const.e)**1.5
                  / (3 * const.hbar * const.e * apex_si))
assert abs(triangle / triangle_exact - 1) < 1e-3   # first grid point at 1 pm
drop = -flat_vnm * axis_potential(height + s, height, base)
curved = barrier - drop - coulomb / (4 * optical * s)
exponent = wkb_exponent(s, curved, mass)
exit_distance = s[curved > 0][-1]
assert exit_distance < 59
prefactor = (const.e**3 * apex_si**2
             / (16 * np.pi**2 * const.hbar * barrier * const.e * mass))
current = prefactor * np.exp(-exponent) * 1e-4            # A/cm2
cap_area = np.pi * (apex_radius * 1e-7)**2                # cm2
electron_rate = current * cap_area / const.e

# ---- one trapped electron one apex radius above the metal ----
trap = apex_radius
trap_field = 10 * coulomb / (permittivity * trap**2) \
    * (2 * apex_radius + trap) / apex_radius

print("HEMISPHERE AND SHAPE")
print(f"series limit of beta at e=0: {limit_value}")
print(f"coefficient of e^2 in beta: {quadratic}")
for radius, value in hemisphere.items():
    print(f"hemisphere R={radius:.0f} nm, Coulomb beta: {value:.6f}")
for aspect, (value, direct) in shapes.items():
    print(f"h/a={aspect:.1f}: formula {value:.4f}, Coulomb {direct:.4f}")
print("EXAMPLE INPUTS (material values rough)")
print(f"film thickness: {film:.0f} nm")
print(f"bias: {bias:.0f} V")
print(f"hillock height: {height:.0f} nm")
print(f"hillock base radius: {base:.0f} nm")
print(f"relative permittivity, static: {permittivity:.0f}")
print(f"relative permittivity, optical: {optical:.0f}")
print(f"breakdown strength: {strength_mvcm:.0f} MV/cm")
print(f"barrier: {barrier:.0f} eV")
print(f"tunnelling mass: {mass:.1f} electron masses")
print(f"metal screening length: {screening:.2f} nm")
print("EXAMPLE RESULTS")
ecc = np.sqrt(1 - (base / height)**2)
print(f"eccentricity e: {ecc:.5f}")
print(f"artanh e: {np.arctanh(ecc):.5f}")
print(f"artanh e - e: {np.arctanh(ecc) - ecc:.5f}")
print(f"beta: {beta:.4f}")
print(f"flat-film field: {flat:.3f} MV/cm")
print(f"hillock apex field: {apex:.3f} MV/cm")
print(f"hemisphere apex field: {hemisphere[20.0] * flat:.3f} MV/cm")
print(f"apex radius of curvature: {apex_radius:.2f} nm")
print(f"distance for field to halve: {half_distance:.2f} nm")
print(f"bias for apex at strength: {bias_at_strength:.2f} V")
print(f"bias for flat film at strength: {strength_mvcm*film/10:.1f} V")
print("NEGLECTED EFFECTS")
print(f"gap shift of beta, solved: {100*gap_solved:.3f} %")
print(f"gap shift of beta, dipole law: {100*gap_dipole:.3f} %")
print(f"same at d=20h, solved: {100*far_solved:.5f} %")
print(f"same at d=20h, dipole law: {100*far_dipole:.5f} %")
print(f"gap shift, hemisphere R=20 nm, dipole law: {100*gap_hemisphere:.3f} %")
print(f"penetration inset: {inset:.2f} nm")
print(f"beta with penetration, moved-surface estimate: {beta_soft:.3f}")
print(f"penetration shift, moved-surface estimate: {100*(beta_soft/beta - 1):.1f} %")
print(f"exponent, triangular barrier: {triangle_exact:.1f}")
print(f"exponent, curved barrier: {exponent:.1f}")
print(f"tunnel exit distance: {exit_distance:.1f} nm")
print(f"apex current density, crude, no thermal part: {current:.1e} A/cm2")
print(f"electrons from cap, crude, no thermal part: {electron_rate:.1e} per s")
print(f"trapped electron distance: {trap:.1f} nm")
print(f"field of trapped electron: {trap_field:.2f} MV/cm")
print(f"relative to apex field: {100*trap_field/apex:.1f} %")
print("every check passed")
```

Output:

```
HEMISPHERE AND SHAPE
series limit of beta at e=0: 3
coefficient of e^2 in beta: 6/5
hemisphere R=2 nm, Coulomb beta: 3.000000
hemisphere R=10 nm, Coulomb beta: 3.000000
hemisphere R=20 nm, Coulomb beta: 3.000000
h/a=0.5: formula 1.8968, Coulomb 1.8968
h/a=2.0: formula 5.7616, Coulomb 5.7616
h/a=3.0: formula 9.1988, Coulomb 9.1988
h/a=5.0: formula 17.9144, Coulomb 17.9144
EXAMPLE INPUTS (material values rough)
film thickness: 100 nm
bias: 10 V
hillock height: 20 nm
hillock base radius: 10 nm
relative permittivity, static: 9
relative permittivity, optical: 3
breakdown strength: 8 MV/cm
barrier: 3 eV
tunnelling mass: 0.3 electron masses
metal screening length: 0.05 nm
EXAMPLE RESULTS
eccentricity e: 0.86603
artanh e: 1.31696
artanh e - e: 0.45093
beta: 5.7616
flat-film field: 1.000 MV/cm
hillock apex field: 5.762 MV/cm
hemisphere apex field: 3.000 MV/cm
apex radius of curvature: 5.00 nm
distance for field to halve: 2.59 nm
bias for apex at strength: 13.89 V
bias for flat film at strength: 80.0 V
NEGLECTED EFFECTS
gap shift of beta, solved: 0.240 %
gap shift of beta, dipole law: 0.231 %
same at d=20h, solved: 0.00362 %
same at d=20h, dipole law: 0.00361 %
gap shift, hemisphere R=20 nm, dipole law: 0.481 %
penetration inset: 0.45 nm
beta with penetration, moved-surface estimate: 5.060
penetration shift, moved-surface estimate: -12.2 %
exponent, triangular barrier: 33.7
exponent, curved barrier: 75.7
tunnel exit distance: 13.9 nm
apex current density, crude, no thermal part: 7.2e-26 A/cm2
electrons from cap, crude, no thermal part: 3.5e-19 per s
trapped electron distance: 5.0 nm
field of trapped electron: 0.19 MV/cm
relative to apex field: 3.3 %
every check passed
```
